**Depolarization field of a periodic polarization map: Green function and circuit term**

The program computes the field of a polarization map $\mathbf P$ in a film of thickness $d$, using a Green function of decaying exponentials for in-plane wavevector $k\ne0$ and a separate $k=0$ term for open or shorted electrodes. Each face enters through an impedance $Z(k)$ and a reflection factor $r=(gZ-1)/(gZ+1)$, where $g=\sqrt{\varepsilon_x\varepsilon_z}$ combines the film's in-plane and normal permittivities. It asserts agreement with a three-dimensional finite-volume solution of Gauss's law; the largest potential error, relative to the largest potential, falls from 0.7% to 0.2% when the mesh is halved. It also asserts agreement with a real-space image-charge sum for stripes, both long-wave limits, and the capacitor formula for trapped interface charge. For the example capacitor, a fully poled film has a field of −1.25 MV/cm when shorted and −7.53 MV/cm when open with neutral electrodes. For the mixed map, the mean field is −0.31 MV/cm with shorted electrodes and −1.88 MV/cm with isolated, neutral ones. The remaining output sizes effects left out of the example, among them tilted polar axes and trapped charge, and gives the electrode's density change as a check on linear screening.

## Check in Python

```python
"""Depolarization field of a laterally periodic polarization map in a film.

Result under test: for in-plane wavevector k > 0 the potential in the film
0 < z < d follows from a Green function made of decaying exponentials,
    G = [e^(-q|z-z'|) + rb e^(-q(z+z')) + rt e^(-q(2d-z-z'))
         + rb rt e^(-q(2d-|z-z'|))] / [2 eps0 g k (1 - rb rt e^(-2qd))],
with q = k sqrt(ex/ez), g = sqrt(ex ez), ex and ez the in-plane and normal
background permittivities, and r = (gZ-1)/(gZ+1) for a face whose outward
displacement is eps0 k phi / Z.  The k = 0 term is set by the circuit:
D = 0 (open, neutral electrodes) or equal electrode potentials (shorted).
Internal units: nm, V, V/nm (= 10 MV/cm), uC/cm2.
"""
import numpy as np
from scipy import constants as sc
from scipy.ndimage import gaussian_filter

EPS0 = sc.epsilon_0 * 1e9 * 100      # uC/cm2 per V/nm
MV = 10.0                            # MV/cm per V/nm


def metal_load(k, screening, eps_m):
    """Impedance Z of a Thomas-Fermi metal half-space."""
    return k / (eps_m * np.sqrt(k**2 + screening**-2))


def add_layer(Z, k, eps, t):
    """Impedance seen through a dielectric layer of thickness t."""
    T = np.tanh(k * t)
    return (eps * Z + T) / (eps * (1 + eps * Z * T))


def reflection(Z, film):
    g = np.sqrt(film[0] * film[1])
    return (g * Z - 1) / (g * Z + 1)


def green(z, zp, k, d, film, Zb, Zt):
    """G and its derivatives d/dz, d/dz', d2/dz dz'."""
    ex, ez = film
    q, g = k * np.sqrt(ex / ez), np.sqrt(ex * ez)
    rb, rt = reflection(Zb, film), reflection(Zt, film)
    s, gap = np.sign(z - zp), abs(z - zp)
    e1 = np.exp(-q * gap)
    e2 = rb * np.exp(-q * (z + zp))
    e3 = rt * np.exp(-q * (2 * d - z - zp))
    e4 = rb * rt * np.exp(-q * (2 * d - gap))
    pre = 1 / (2 * EPS0 * g * k * (1 - rb * rt * np.exp(-2 * q * d)))
    return (pre * (e1 + e2 + e3 + e4),
            pre * q * (-s * e1 - e2 + e3 + s * e4),
            pre * q * (s * e1 - e2 + e3 - s * e4),
            pre * q**2 * (-e1 + e2 + e3 - e4))


def wavevectors(shape, cell):
    ny, nx = shape
    kx = 2 * np.pi * np.fft.fftfreq(nx, cell[0] / nx)[None, :]
    ky = 2 * np.pi * np.fft.fftfreq(ny, cell[1] / ny)[:, None]
    k = np.hypot(kx, ky)
    k[0, 0] = 1.0                    # placeholder; this term is overwritten
    return kx, ky, k


def field_map(P, edges, cell, film, loads, series, circuit, z, pixels=False):
    """P[slice, component, y, x]; returns phi, (Ex, Ey, Ez), mean D at height z.

    loads: functions Z(k) for bottom and top; series: limits of Z/k at k -> 0.
    pixels=True treats the map as constant in each pixel.
    """
    ex, ez = film
    edges = np.asarray(edges, float)
    d = edges[-1]
    ny, nx = P.shape[-2:]
    kx, ky, k = wavevectors((ny, nx), cell)
    Pk = np.fft.fft2(P)
    if pixels:
        Pk = (Pk * np.sinc(kx * cell[0] / nx / (2 * np.pi))
              * np.sinc(ky * cell[1] / ny / (2 * np.pi)))
    Zb, Zt = loads[0](k), loads[1](k)
    at_edge = [green(z, e, k, d, film, Zb, Zt) for e in edges]
    phi = np.zeros((ny, nx), complex)
    Ez = np.zeros((ny, nx), complex)
    for s in range(len(edges) - 1):
        G, Gz, Gzp, Gzzp = [b - a for a, b in zip(at_edge[s], at_edge[s + 1])]
        inside = 0.5 * (np.sign(z - edges[s]) + np.sign(edges[s + 1] - z))
        div = 1j * (kx * Pk[s, 0] + ky * Pk[s, 1])
        phi += Pk[s, 2] * G - div * (inside / EPS0 + ez * Gzp) / (ex * k**2)
        Ez -= Pk[s, 2] * Gz - div * ez * Gzzp / (ex * k**2)
    # zero-wavevector term
    mean_P = P[:, 2].mean(axis=(1, 2))
    thick = np.diff(edges)
    D = 0.0
    if circuit == "short":
        D = np.sum(mean_P * thick) / ez / (d / ez + series[0] + series[1])
    below = np.clip(z - edges[:-1], 0, thick)
    here = np.clip(np.searchsorted(edges, z) - 1, 0, len(thick) - 1)
    phi[0, 0] = -nx * ny * (D * series[0]
                            + (D * z - np.sum(mean_P * below)) / ez) / EPS0
    Ez[0, 0] = nx * ny * (D - mean_P[here]) / (EPS0 * ez)
    E = [np.fft.ifft2(f).real for f in (-1j * kx * phi, -1j * ky * phi, Ez)]
    return np.fft.ifft2(phi).real, np.array(E), D


def top_displacement(phi_top, D, cell, load):
    """Normal displacement leaving the film through its top face."""
    k = wavevectors(phi_top.shape, cell)[2]
    Dk = EPS0 * k * np.fft.fft2(phi_top) / load(k)
    Dk[0, 0] = D * phi_top.size
    return np.fft.ifft2(Dk).real


# ---- Test A: three-dimensional finite-volume solution of Gauss's law ------
T_CELL, T_FILM, T_EDGES = (6.0, 8.0), (9.0, 6.0), (0.0, 1.5, 4.0)
T_LAM, T_EM, T_EI, T_GAP = 0.8, 3.0, 4.0, 1.0
T_LOADS = (lambda k: metal_load(k, T_LAM, T_EM),
           lambda k: add_layer(0.0, k, T_EI, T_GAP))
T_SERIES = (T_LAM / T_EM, T_GAP / T_EI)


def smooth_map(n):
    u = 2 * np.pi * (np.arange(n) + 0.5) / n
    X, Y = np.meshgrid(u, u)
    return np.array([
        [6 * np.sin(Y) + 2 * np.cos(X), 5 * np.cos(X - Y),
         3 + 5 * np.cos(X) + 4 * np.sin(X + Y)],
        [4 * np.cos(X + Y), 3 * np.sin(Y), -1 + 6 * np.sin(Y)]])


def lattice_solution(n, top):
    """Finite volumes with conjugate gradients; no Fourier transform."""
    h = 4.0 / n
    z = -6 + (np.arange(round(11 / h)) + 0.5) * h
    metal, film = z < 0, (z > 0) & (z < 4)
    column = lambda a: np.asarray(a, float)[:, None, None]
    outer = np.where(metal, T_EM, T_EI)
    ex = column(np.where(film, T_FILM[0], outer))
    half = 0.5 * h / column(np.where(film, T_FILM[1], outer))
    screen = column(metal * T_EM / T_LAM**2)
    p = np.zeros((3, len(z), n, n))
    P = smooth_map(n) / EPS0
    p[:, (z > 0) & (z < 1.5)] = P[0][:, None]
    p[:, (z > 1.5) & (z < 4)] = P[1][:, None]
    zero, one = np.zeros((1, n, n)), np.zeros((1, 1, 1))
    emf = np.concatenate([zero, half * p[2], zero])
    emf = emf[:-1] + emf[1:]
    res = np.concatenate([one, half, one])
    res = res[:-1] + res[1:]

    def flux(phi):
        full = np.concatenate([zero, phi, zero + top])
        return (full[:-1] - full[1:] + emf) / res

    def balance(phi):
        total = np.diff(flux(phi), axis=0) / h + screen * phi
        for axis, step, c in ((2, T_CELL[0] / n, 0), (1, T_CELL[1] / n, 1)):
            face = (-ex * (np.roll(phi, -1, axis) - phi) / step
                    + 0.5 * (p[c] + np.roll(p[c], -1, axis)))
            total += (face - np.roll(face, 1, axis)) / step
        return total

    phi = np.zeros((len(z), n, n))
    b = -balance(phi)
    r, v = b.copy(), b.copy()
    rr = start = np.vdot(r, r)
    for _ in range(5000):
        Av = balance(v) + b
        step = rr / np.vdot(v, Av)
        phi += step * v
        r -= step * Av
        new = np.vdot(r, r)
        if new < 1e-16 * start:
            break
        v = r + (new / rr) * v
        rr = new
    else:
        raise AssertionError("conjugate gradients did not converge")
    F = EPS0 * flux(phi)
    return z[film], phi[film], F[np.flatnonzero(film)[-1] + 1], F[-1].mean()


def formula(n, circuit, z):
    return field_map(smooth_map(n), T_EDGES, T_CELL, T_FILM, T_LOADS,
                     T_SERIES, circuit, z)


errors = []
for n in (16, 32):
    z, lattice, D_face, _ = lattice_solution(n, 0.0)
    own = np.array([formula(n, "short", zi)[0] for zi in z])
    errors.append(np.abs(own - lattice).max() / np.abs(own).max())
assert errors[1] < 0.02 and 3.0 < errors[0] / errors[1] < 5.0, errors
phi_top, _, D_mean = formula(32, "short", 4.0)
D_own = top_displacement(phi_top, D_mean, T_CELL, T_LOADS[1])
error_D = np.abs(D_own - D_face).max() / np.abs(D_own).max()
assert error_D < 0.03, error_D
layer = len(z) // 3
E_own = formula(32, "short", z[layer])[1]
for c, axis in ((0, 1), (1, 0)):
    slope = -(np.roll(lattice[layer], -1, axis)
              - np.roll(lattice[layer], 1, axis)) / (2 * T_CELL[c] / 32)
    assert np.abs(E_own[c] - slope).max() < 0.04 * np.abs(slope).max()
top_open = formula(16, "open", 4.0)[0].mean()
z, lattice, _, free_charge = lattice_solution(16, top_open)
own = np.array([formula(16, "open", zi)[0] for zi in z])
assert abs(free_charge) < 1e-4, free_charge
assert np.abs(own - lattice).max() < 0.05 * np.abs(own).max()

# ---- Test B: normal field is minus the slope of the potential ------------
for z0 in (0.7, 2.2):
    dz = 1e-4
    slope = (formula(16, "short", z0 - dz)[0]
             - formula(16, "short", z0 + dz)[0]) / (2 * dz)
    Ez = formula(16, "short", z0)[1][2]
    assert np.abs(Ez - slope).max() < 1e-6 * np.abs(Ez).max()

# ---- Test C: stripes in a free-standing film by real-space image charges --
vacuum = (lambda k: 1.0 + 0 * k, lambda k: 1.0 + 0 * k)
L, d_s, e_s, P_s, z_s, n_s = 16.0, 5.0, 4.0, 10.0, 1.5, 512
stripes = np.zeros((1, 3, 1, n_s))
stripes[0, 2, 0] = np.where(np.arange(n_s) < n_s // 2, P_s, -P_s)
spectral = field_map(stripes, (0, d_s), (L, L), (e_s, e_s), vacuum, (0, 0),
                     "open", z_s, pixels=True)[1][2][0]
strip = np.arange(-2000, 2001)
sign = np.where(strip[:-1] % 2 == 0, 1.0, -1.0)
r_s = (e_s - 1) / (e_s + 1)
error_images = 0.0
for i in (20, 128, 300):
    x, total = (i + 0.5) * L / n_s, 0.0
    for source, charge in ((d_s, P_s), (0.0, -P_s)):
        for m in range(-30, 31):
            for height, order in ((2 * m * d_s + source, abs(2 * m)),
                                  (2 * m * d_s - source, abs(2 * m - 1))):
                angle = np.arctan((strip * L / 2 - x) / (z_s - height))
                total += charge * r_s**order * np.sum(sign * np.diff(angle))
    total /= 2 * np.pi * EPS0 * e_s
    error_images = max(error_images, abs(total - spectral[i]))
error_images /= P_s / (EPS0 * e_s)
assert error_images < 1e-5, error_images

# ---- Worked example: rough values for a TiN / HZO / oxide / TiN capacitor -
d, block, P0, eps_f = 10.0, 10.0, 20.0, 30.0
n_e, eps_m, t_i, eps_i = 5e28, 5.0, 0.5, 40.0
fermi = sc.hbar**2 * (3 * np.pi**2 * n_e)**(2 / 3) / (2 * sc.m_e)
lam = 1e9 * np.sqrt(2 * sc.epsilon_0 * eps_m * fermi / (3 * n_e * sc.e**2))
film, cell = (eps_f, eps_f), (4 * block, 4 * block)
loads = (lambda k: metal_load(k, lam, eps_m),
         lambda k: add_layer(metal_load(k, lam, eps_m), k, eps_i, t_i))
series = (lam / eps_m, lam / eps_m + t_i / eps_i)
signs = np.array([[1, 1, -1, 1], [1, -1, -1, 1], [1, 1, 1, -1], [-1, 1, 1, -1]])


def block_map(m, tilt=0.0):
    row, col = np.indices((4, 4))
    azimuth = 0.5 * np.pi * ((row + 2 * col) % 4)
    parts = (np.sin(tilt) * np.cos(azimuth), np.sin(tilt) * np.sin(azimuth),
             np.cos(tilt) + 0 * azimuth)
    return np.array([[np.kron(P0 * signs * c, np.ones((m, m))) for c in parts]])


def centres(a):
    m = a.shape[-1] // 4             # odd number of pixels per block
    return a[..., m // 2::m, m // 2::m]


def run(P, circuit="short", z=d / 2, film=film, loads=loads, series=series):
    return field_map(P, (0, d), cell, film, loads, series, circuit, z, True)


def depth_average(P):
    return centres(run(P, z=0.0)[0] - run(P, z=d)[0]) / d * MV


coarse, fine = block_map(15), block_map(45)
mid = centres(run(fine)[1]) * MV
mean_field = depth_average(fine)
shift_mid = np.abs(centres(run(coarse)[1][2]) * MV - mid[2]).max()
shift_mean = np.abs(depth_average(coarse) - mean_field).max()
assert shift_mid < 1e-3 and shift_mean < 0.05

# Long-wave limits: electrodes give the shorted value, vacuum the open one.
uniform = np.zeros((1, 3, 1, 8))
uniform[0, 2] = P0
wave = uniform * np.cos(2 * np.pi * np.arange(8) / 8)
poled = {}
for name, lo, se in (("short", loads, series), ("open", vacuum, (0, 0))):
    args = ((0, d), (1e6, 1e6), film, lo, se, name, d / 2)
    poled[name] = field_map(uniform, *args)[1][2][0, 0] * MV
    crest = field_map(wave, *args)[1][2][0, 0] * MV
    assert abs(crest / poled[name] - 1) < 1e-3, (name, crest, poled[name])

# Trapped sheet charge at the film / interlayer boundary.
sigma = 1e13 * sc.e * 1e6
k_small = 1e-5
trap = -sigma * MV * green(d / 2, d, k_small, d, film, loads[0](k_small),
                           loads[1](k_small))[1]
S = d / eps_f + sum(series)
assert abs(trap / (-sigma * series[1] / (S * EPS0 * eps_f) * MV) - 1) < 1e-3


def response(period, lo):
    """Mid-plane normal field per unit normal polarization, one harmonic."""
    k = 2 * np.pi / period
    a, b = [green(d / 2, e, k, d, film, lo[0](k), lo[1](k))[1] for e in (0, d)]
    return -(b - a) * MV


print(f"film thickness {d:.1f} nm, block edge {block:.1f} nm, cell {cell[0]:.0f} nm")
print(f"|P| {P0:.1f} uC/cm2, film permittivity {eps_f:.0f}")
print(f"interlayer {t_i:.2f} nm, permittivity {eps_i:.0f}")
print(f"electrode density {n_e / 1e6:.1e} cm-3, background permittivity {eps_m:.0f}")
print(f"electrode Fermi energy {fermi / sc.e:.2f} eV, screening length {lam:.4f} nm")
print(f"series lengths: bottom {series[0]:.4f}, top {series[1]:.4f}, total S {S:.4f} nm")
print(f"lattice test: relative error {errors[0]:.4f} coarse, {errors[1]:.4f} fine")
print(f"lattice test: surface displacement error {error_D:.4f}")
print(f"image-charge test: relative error {error_images:.1e}")
print(f"fully poled film: shorted {poled['short']:.3f}, open {poled['open']:.3f} MV/cm")
k1 = 2 * np.pi / cell[0]
Z1 = [f(k1) for f in loads]
print(f"mode 40 nm: k {k1:.4f} 1/nm, exp(-kd) {np.exp(-k1 * d):.4f}")
print(f"mode 40 nm: Z bottom {Z1[0]:.5f}, top {Z1[1]:.5f}")
print(f"mode 40 nm: r bottom {reflection(Z1[0], film):.4f}, top {reflection(Z1[1], film):.4f}")
print("period nm: mid-plane Ez/P, electrodes | free-standing, MV/cm per uC/cm2")
for period in (5, 10, 20, 40, 100, 400):
    print(f"  {period:4d}: {response(period, loads):9.5f} | {response(period, vacuum):9.5f}")
print("block signs and shorted mid-plane Ez at block centres, MV/cm")
for s_row, e_row in zip(signs, mid[2]):
    print("  " + " ".join("+" if s > 0 else "-" for s in s_row)
          + "  " + " ".join(f"{e:7.3f}" for e in e_row))
print("shorted depth-averaged Ez at block centres, MV/cm")
for e_row in mean_field:
    print("  " + " ".join(f"{e:7.3f}" for e in e_row))
along = mean_field * signs
print(f"depth-averaged field along P: {along.min():.3f} to {along.max():.3f} MV/cm")
print(f"mesh shift 60 to 180 pixels: mid {shift_mid:.1e}, average {shift_mean:.1e} MV/cm")
print(f"mean P {fine[0, 2].mean():.2f} uC/cm2, shorted mean D {run(fine)[2]:.3f} uC/cm2")
for label, circuit, lo, se in (("shorted", "short", loads, series),
                               ("open", "open", loads, series),
                               ("free-standing", "open", vacuum, (0, 0))):
    full = run(fine, circuit, loads=lo, series=se)[1][2] * MV
    at = centres(full)
    print(f"{label}: mean Ez {full.mean():.3f}, centres {at.min():.3f} to {at.max():.3f} MV/cm")
V_open = run(fine, "open", z=d)[0].mean() - run(fine, "open", z=0.0)[0].mean()
print(f"open-circuit potential, top minus bottom {V_open:.3f} V")

# Sizes of effects left out of the example
change = lambda P, **kw: np.abs(centres(run(P, **kw)[1][2]) * MV - mid[2]).max()
print(f"in-plane permittivity 30 to 24: max mid Ez change {change(fine, film=(24., 30.)):.3f} MV/cm")
print(f"both permittivities 30 to 25: max mid Ez change {change(fine, film=(25., 25.)):.3f} MV/cm")
tilted = block_map(45, np.radians(20))
E_tilt = centres(run(tilted)[1]) * MV
print(f"20 deg axis tilt: max mid Ez change {change(tilted):.3f} MV/cm")
print(f"max in-plane field at centres: untilted {np.hypot(*mid[:2]).max():.3f}, "
      f"tilted {np.hypot(*E_tilt[:2]).max():.3f} MV/cm")
soft = fine.copy()
soft[0, 2] = gaussian_filter(fine[0, 2], 0.5 * 45 / block, mode="wrap")
print(f"walls smeared by 0.5 nm (sigma): max mid Ez change {change(soft):.4f} MV/cm")
print(f"trapped +1e13 e/cm2 ({sigma:.3f} uC/cm2) at interlayer: Ez shift {trap:.3f} MV/cm")
phi_top, _, D_mean = run(fine, z=d)
D_top = centres(top_displacement(phi_top, D_mean, cell, loads[1]))
E_layer = np.abs(D_top).max() / (EPS0 * eps_i)
print(f"interlayer field, largest at centres {E_layer * MV:.2f} MV/cm (rough breakdown 5)")
print(f"interlayer voltage at that field {E_layer * t_i:.3f} V")
decay = 1e-9 * np.sqrt(2 * sc.m_e * 1.0 * sc.e) / sc.hbar
print(f"tunnel attenuation, 1 eV barrier, free mass, interlayer {np.exp(-2 * decay * t_i):.1e}")
used = np.abs(D_top).max() * 0.01 / (sc.e * n_e * lam * 1e-9)
print(f"electrode density change at surface / density {used:.3f}")
print("PASS")
```

Printed output:

```
film thickness 10.0 nm, block edge 10.0 nm, cell 40 nm
|P| 20.0 uC/cm2, film permittivity 30
interlayer 0.50 nm, permittivity 40
electrode density 5.0e+22 cm-3, background permittivity 5
electrode Fermi energy 4.95 eV, screening length 0.1350 nm
series lengths: bottom 0.0270, top 0.0395, total S 0.3998 nm
lattice test: relative error 0.0071 coarse, 0.0019 fine
lattice test: surface displacement error 0.0036
image-charge test: relative error 7.3e-12
fully poled film: shorted -1.252, open -7.529 MV/cm
mode 40 nm: k 0.1571 1/nm, exp(-kd) 0.2079
mode 40 nm: Z bottom 0.00424, top 0.00612
mode 40 nm: r bottom -0.7743, top -0.6898
period nm: mid-plane Ez/P, electrodes | free-standing, MV/cm per uC/cm2
     5:  -0.00067 |  -0.00136
    10:  -0.01164 |  -0.03143
    20:  -0.03714 |  -0.14559
    40:  -0.05431 |  -0.27813
   100:  -0.06117 |  -0.35503
   400:  -0.06253 |  -0.37433
block signs and shorted mid-plane Ez at block centres, MV/cm
  + + - +   -1.085  -0.958   0.825  -0.956
  + - - +   -1.101   0.807   0.936  -0.972
  + + + -   -0.958  -1.085  -0.956   0.825
  - + + -    0.807  -1.101  -0.972   0.936
shorted depth-averaged Ez at block centres, MV/cm
   -1.213  -1.183   1.152  -1.183
   -1.217   1.148   1.178  -1.186
   -1.183  -1.213  -1.183   1.152
    1.148  -1.217  -1.186   1.178
depth-averaged field along P: -1.217 to -1.148 MV/cm
mesh shift 60 to 180 pixels: mid 2.1e-11, average 1.3e-03 MV/cm
mean P 5.00 uC/cm2, shorted mean D 4.168 uC/cm2
shorted: mean Ez -0.313, centres -1.101 to 0.936 MV/cm
open: mean Ez -1.882, centres -2.670 to -0.633 MV/cm
free-standing: mean Ez -1.882, centres -5.671 to 3.733 MV/cm
open-circuit potential, top minus bottom 1.882 V
in-plane permittivity 30 to 24: max mid Ez change 0.100 MV/cm
both permittivities 30 to 25: max mid Ez change 0.039 MV/cm
20 deg axis tilt: max mid Ez change 0.078 MV/cm
max in-plane field at centres: untilted 0.086, tilted 1.445 MV/cm
walls smeared by 0.5 nm (sigma): max mid Ez change 0.0122 MV/cm
trapped +1e13 e/cm2 (1.602 uC/cm2) at interlayer: Ez shift -0.060 MV/cm
interlayer field, largest at centres 4.52 MV/cm (rough breakdown 5)
interlayer voltage at that field 0.226 V
tunnel attenuation, 1 eV barrier, free mass, interlayer 6.0e-03
electrode density change at surface / density 0.148
PASS
```
